Why Fowler-Nordheim conductance can oscillate in a thin dielectric

In a model aluminium/SiO₂/aluminium capacitor with 4.5 nm of oxide, the tunnelling current is 1.52 times its smooth Fowler-Nordheim background at 5.12 V, but 0.67 times that background at 5.66 V. The background already includes the thinning of the barrier with voltage, so the barrier alone cannot explain this drop in the ratio. The cause lies in the part of the oxide that the electron crosses after it has tunnelled.

**1. The model and its two regions**

Equations are in Hartree atomic units; V is the energy drop across the oxide. The field is uniform, the interfaces are flat, and there is no image force until section 7. The round parameters are rough typical values: thickness d = 4.5 nm, barrier φ = 3.1 eV above the emitter Fermi level, oxide mass m = 0.5, and metal Fermi energy 11.7 eV with free-electron mass.

With F = V/d, an electron at the Fermi level leaves the barrier at x_t = φ/F. If V > φ, it then flies a distance L = d − φ/F above the oxide band edge. At 5.6 V,

F = 5.6/4.5 = 1.244 V/nm = 12.44 MV/cm
x_t = 3.1/1.244 = 2.49 nm, L = 4.5 − 2.49 = 2.01 nm.

It reaches the collector with 5.6 − 3.1 = 2.5 eV of kinetic energy in the oxide. For V < φ there is no flight region and the mechanism is absent.

**2. Separating the barrier from the flight**

Define α = (2mF)^(1/3) and z = α(x_t − x). The oxide equation ψ″ = 2m(φ − Fx)ψ = α²zψ becomes ψ_zz = zψ, because ψ″ = α²ψ_zz. Hence ψ = a Ai(z) + b Bi(z).

In the collector there is an outgoing wave of speed v_c. Normalize it to ψ(d) = 1. Continuity of ψ and ψ′/mass gives ψ′(d) = imv_c on the oxide side. With s = αL and g = mv_c/α, this means ψ = 1 and ψ_z = −ig at z = −s. The Wronskian Ai Bi′ − Ai′ Bi = 1/π then gives

b = π(Ai ψ_z − Ai′ψ) = −π[Ai′(−s) + ig Ai(−s)].

At the emitter z₀ = αx_t. For an opaque barrier Ai(z₀) is negligible beside Bi(z₀), so ψ(0) = b Bi(z₀) and ψ′(0) = −αb Bi′(z₀). Let A and B be the incident and reflected amplitudes, v_e the emitter speed and g_e = mv_e/α. Continuity requires A + B = ψ(0) and iv_e(A − B) = ψ′(0)/m. Adding,

A = (b/2)[Bi(z₀) + iBi′(z₀)/g_e]
T = v_c/(v_e|A|²) = 4g/{g_e|b|²[Bi² + Bi′²/g_e²]}.

For comparison, let the ramp continue endlessly. The outgoing wave is Bi + iAi, with b = 1 and, by the Wronskian, flux α/(πm). Its transmission is

T_∞ = 4/{πg_e[Bi² + Bi′²/g_e²]}.

Dividing, T = T_∞M with

M = πg/|b|² = g/{π[Ai′(−s)² + g²Ai(−s)²]}.

The barrier sets T_∞; the flight region and the collector set M.

**3. The collecting interface: reflection**

Let k_d and v_d = k_d/m be the wave number and speed in the oxide at the collector. Since k_d² = 2mFL = α²s, we have √s = k_d/α. Put ζ = (2/3)s^(3/2), so that 2ζ = (4/3)k_dL. This equals 2∫k dx from exit to collector: the round-trip propagation phase.

For large s,

Ai(−s) ≈ sin(ζ + π/4)/(√π s^(1/4))
Ai′(−s) ≈ −s^(1/4)cos(ζ + π/4)/√π.

With r = g/√s = v_c/v_d,

M ≈ r/[cos²(ζ + π/4) + r²sin²(ζ + π/4)]
 = 2r/[1 + r² − (1 − r²)sin 2ζ],

using cos² = (1 − sin 2ζ)/2 and sin² = (1 + sin 2ζ)/2 at this argument. Introduce ρ = (v_d − v_c)/(v_d + v_c) = (1 − r)/(1 + r) and multiply numerator and denominator by 2/(1 + r)²:

M ≈ (1 − ρ²)/(1 + ρ² − 2ρ sin 2ζ).

At an abrupt step, continuity gives 1 + ρ = t and v_d(1 − ρ) = v_ct, where t is the transmitted amplitude. Thus ρ is the reflection amplitude of the collecting interface. Write Y = ρ exp[i(2ζ − π/2)]. The phase −π/2 comes from turning back at the exit. The outgoing amplitude P at the exit obeys P = 1 + YP, and the net flux is

|P|²(1 − |Y|²) = (1 − |Y|²)/|1 − Y|² = 1 + 2 Re(Y + Y² + …),

which is M. Every oscillating term averages to zero over phase, so interference alternately helps and hinders emission about the mean M = 1.

If v_c = v_d, then ρ = 0 and the oscillation vanishes at this order. For a fast collector, r > 1, maxima lie where Ai(−s) = 0, that is, where the function Ai (not the full wave) has a node at the interface. For a slow collector, maxima and minima change places. Here

r = √[0.5(11.7 + 5.6)/2.5] = 1.86, ρ = −0.86/2.86 = −0.30.

A single-energy beam would therefore swing between about 1.86 and 1/1.86 = 0.54. Solving αL = a_n numerically for the second and third Airy zeros, Ai(−a_n) = 0, puts resonances at 4.95 and 5.91 V. Near V = φ the large-s formula fails, and the Airy form must be kept.

**4. The barrier: background and energy spread**

A metal emits a range of energies. Sum over two spins and use v_x dk_x = dE at fixed transverse momentum:

J = (1/4π³)∫d²k∥∫dE f(E)T.

Transverse momentum is conserved, so the normal energy in the oxide is E − ε∥, with ε∥ = k∥²/2m and d²k∥ = 2πm dε∥. Hold the electrode speeds at their Fermi-level values and neglect return current. At zero temperature, a normal energy at depth u below the Fermi level can be formed from total energies spanning an interval u. Hence

J = (m/2π²)∫₀^∞ u T(u)du.

The large-z₀ forms Bi² ≈ exp[(4/3)z₀^(3/2)]/(π√z₀) and Bi′² ≈ z₀Bi² give, with κ = √(2mφ) = α√z₀ and v_κ = κ/m,

T_∞ ≈ C exp(−4κφ/3F), C = 4v_ev_κ/(v_e² + v_κ²).

At depth u, φ becomes φ + u. To first order the exponent changes by −2κu/F = −u/w, where w = F/2κ. Since ∫u exp(−u/w)du = w² = F²/(8mφ), the background is

J₀ ≈ [F²/(16π²φ)]C exp(−4κφ/3F).

At 5.6 V, w = 0.098 eV. Gauss-Legendre integration with the Airy transmissions gives J₀ = 0.089 A/cm² and J = 0.061 A/cm².

Why does the spread not erase the fringes? An electron at depth u has its flight shortened by u/F. Since d(2ζ)/dL = 2k_d at fixed F, its phase falls by 2k_du/F. Averaging harmonic n with weight u exp(−u/w)/w² gives

(1/w²)∫₀^∞ u exp(−u/w − 2ink_du/F)du = 1/(1 + inη)²,
η = 2k_dw/F = k_d/κ = √(V/φ − 1).

Because 1 + η² = V/φ, the first harmonic is multiplied by φ/V and delayed by 2 arctan η. The rapid barrier decay keeps the emitted band narrow enough for interference to survive. At 5.6 V the factor is 3.1/5.6 = 0.55 and the lag is 1.46 rad. The first-harmonic amplitude becomes 2 × 0.30 × 0.55 = 0.33 in this linearised estimate. The full energy integral gives 0.37, partly because deeper electrons reach the collector more slowly and reflect more; the higher harmonics lift the minimum by a few hundredths, and the dip ends at 0.67. The lag places current maxima above the single-energy resonances: the full integral has them at 5.12 and 6.12 V.

At temperature τ in energy units, the supply u becomes τ ln(1 + e^(u/τ)). With c_n = (1 + inη)/w, integration by parts gives

∫τ ln(1 + e^(u/τ))e^(−c_nu)du
 = (1/c_n)∫e^(−c_nu)/(1 + e^(−u/τ))du
 = πτ/[c_n sin(πc_nτ)],

over all u, for τ < w. Dividing by the n = 0 value gives the thermal factor. For n = 1 at 300 K its magnitude is 0.50 instead of 0.55, a modest loss.

**5. Differentiation: why conductance shows it better**

Since 2ζ = (4/3)√(2m)d(V − φ)^(3/2)/V,

q = d(2ζ)/dV = 2ζ[3/(2(V − φ)) − 1/V]
 = 15.34(0.600 − 0.179) = 6.46 rad/V.

The local period is 2π/q = 0.97 V. The background has logarithmic slope

b = d ln J₀/dV = 4κφd/(3V²) + 2/V = 4.14 per volt.

Let G = dJ/dV and G₀ = dJ₀/dV = bJ₀. Differentiating J₀ times harmonic n, and neglecting the slow change of its amplitude and averaging lag, multiplies that harmonic in G/G₀ by 1 + inq/b. For n = 1 the gain is √[1 + (6.46/4.14)²] = 1.85, with a phase lead of arctan(q/b) = 1.0 rad. The lead cancels much of the averaging lag. Numerical differentiation of the full current gives maxima of G/G₀ at 5.00 V (2.04) and 5.97 V (1.74), nearer the single-energy resonances.

The raw conductance need not fall. For one current harmonic of relative amplitude h, with b, q and h treated as constant, the lowest value of J″/J₀ is b² − h(b² + q²). A fall requires

h > b²/(b² + q²) = 1/1.85² = 0.29.

The linearised coherent value 0.33 exceeds this narrowly. In the full coherent calculation at zero temperature G does fall briefly, near 5.19 V, where (dG/dV)/G₀ reaches about −0.5 per volt, and again near 6.20 V, where it reaches about −0.4 per volt.

**6. Scattering: loss of coherence**

Take a rough mean free path λ = 1.5 nm. A reflected electron covers 2L before it interferes at the exit. Its unscattered probability is exp(−2L/λ), so its amplitude carries exp(−L/λ), here 0.26. If scattered electrons still reach the collector, the background survives and ρ is replaced by ρ exp(−L/λ).

The amplitude at 300 K is then 2 × 0.30 × 0.50 × 0.26 = 0.08, below the threshold for a falling conductance. Summing fifteen harmonics over the numerical 300 K background gives G/G₀ = 1.21 at 4.95 V, 0.86 at 5.42 V and 1.12 at 5.93 V. This sum uses the linearised energy average; integrating the damped Airy factor over energy, with each electron's own L, gives 1.24, 0.84 and 1.14 at voltages about 0.02 V higher. The raw conductance rises throughout the range 4.6–6.7 V, apart from a few end points left out of the evaluation; its lowest (dG/dV)/G₀ is 2.4 per volt (2.3 without the linearisation). In this model one sees a ripple on a steep rise.

**7. What real films change**

The image force matters most for absolute current. Near the emitter it adds −1/(4εx); maximizing φ − Fx − 1/(4εx) gives a lowering √(F/ε). With a rough optical permittivity ε = 2.15 this is 0.91 eV. At 5.6 V, including the leading image terms of both electrodes in the WKB exponent multiplies the exponential factor by about 26 (about 17 with the full series of multiple images); the prefactor and the energy spread change as well. The currents above are therefore not predictions for a real capacitor.

Peak positions are also uncertain. Lowering the whole oxide potential by δ adds a phase 2k_dδ/F = ηδ/w. For δ = 0.1 eV this is 0.90 × 0.1/0.098 = 0.92 rad, or a shift of about 0.14 V towards lower voltage. At the exit the image potentials of the collector, 1/(4εL), and of the emitter, 1/(4εx_t), lower the oxide by 0.08 and 0.07 eV, which suggests a shift of roughly 0.2 V. The full series of multiple images reduces the total lowering from 0.15 to 0.10 eV. Integrating the current with the image potential included moves the maxima down by 0.14 to 0.35 V, depending on the series used and on where the 1/x singularity is cut off (0.01 or 0.1 nm from the metal). A 10% larger oxide mass adds 0.75 rad. The model uses one parabolic mass both in the gap and 2.5 eV above the band edge; in real SiO₂ these need not agree, which changes the phase, ρ and η = k_d/κ. Direct integration with the collector image measured from its value at the exit, so that this uniform lowering is left out, changes |ρ| by rounding the step, by an amount that depends on where the singularity is cut off: from 0.30 to 0.25 with the potential capped at the metal band bottom (about 0.01 nm from the interface), and to between 0.13 and 0.22 for cutoffs of 0.03 to 0.2 nm.

Thickness variations blur the phase. At fixed V, 2ζ is proportional to d, so a Gaussian spread of 0.15 nm gives 15.34 × 0.15/4.5 = 0.51 rad and multiplies the size of the first harmonic, relative to the averaged background, by exp(−0.51²/2) = 0.88. Thinner spots carry more current; with the logarithm of the background taken as linear in d, this weighting delays the harmonic but leaves the factor unchanged. The sweep ends near 15 MV/cm, roughly the breakdown field of a thin oxide, so there is little electrical margin.

A 50 nm interlayer film at the 5.6 V example's field has L = 47.5 nm. With the same mean free path, exp(−L/λ) is about 2 × 10⁻¹⁴. Such a film would normally break down below this field, but at 5 MV/cm L is still about 44 nm. The interference is unobservable in either case, even if electrons enter by Fowler-Nordheim tunnelling. Conduction through traps, which can matter in porous low-k films, also lies outside this explanation. The oscillation needs a film thick enough for V > φ at a safe field, yet thin enough for the reflected wave to return to the exit coherently.
